# Edge magnetism of a zigzag graphene ribbon in the mean-field Hubbard model: test program

```python
"""Mean-field Hubbard model of a zigzag graphene ribbon at half filling.

Result under test: the state with antiparallel edge moments lies below the
state with parallel edge moments and is gapped, while the latter is metallic.
Symbols: t hopping (eV), U on-site repulsion (eV), N number of zigzag chains,
m = (n_up - n_dn)/2 on each site, k wave number times the period a.
Sites are ordered A0, B0, A1, B1, ...; A0 and B(N-1) are the two edges.
Energies are per ribbon cell, with interaction U (n_up-1/2)(n_dn-1/2).
parity = -1: antiparallel edges; +1: parallel edges; 0: no constraint.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

t, U, N = 2.7, 2.7, 8
bond = 0.142                                   # nm
period = np.sqrt(3) * bond                     # nm
kB = const.k / const.e                         # eV/K
kT = kB * 300.0


def grid(nk):
    return (np.arange(nk) + 0.5) * np.pi / nk


def hopping(k, chains):
    k = np.atleast_1d(k)
    c = 2 * np.cos(k / 2)
    T = np.zeros((len(k), 2 * chains, 2 * chains), dtype=c.dtype)
    for i in range(2 * chains - 1):
        T[:, i, i + 1] = T[:, i + 1, i] = -t * c if i % 2 == 0 else -t
    return T


def fill_levels(T, u, m):
    """Fill negative up-spin levels; return new moments and energy parts."""
    w, v = np.linalg.eigh(T - u * np.diag(m))
    occ = (w < 0).astype(float)
    n_up = np.einsum('kin,kn->i', v**2, occ) / len(T)
    kinetic = 2 * ((w * occ).sum() / len(T) + u * m @ n_up)
    new = n_up - 0.5
    return new, kinetic, -u * new @ new


def solve(chains, u, parity, nk, start=None, steps=600):
    T = hopping(grid(nk), chains)
    if start is None:
        m = np.zeros(2 * chains)
        m[0], m[-1] = 0.2, 0.2 * parity
    else:
        m = start.copy()
    history = []
    for _ in range(steps):
        new, kinetic, inter = fill_levels(T, u, m)
        if parity:
            new = 0.5 * (new + parity * new[::-1])
        history.append(kinetic + inter)
        change = np.abs(new - m).max()
        m = new
        if change < 1e-9:
            break
    # plain iteration must descend (allowance for rounding only)
    assert np.all(np.diff(history) < 1e-10)
    if parity:
        assert change < 1e-7, change
    return dict(m=m, E=history[-1], kin=kinetic, inter=inter,
                steps=len(history))


def band_gap(chains, u, m, points=1201):
    k = np.linspace(0, np.pi, points)
    w = np.linalg.eigvalsh(hopping(k, chains) - u * np.diag(m))
    j = np.argmin(w[:, chains])
    return w[:, chains].min() - w[:, chains - 1].max(), k[j]


# ---- main solutions, and convergence with the k grid
coarse = {p: solve(N, U, p, 120) for p in (-1, 1)}
fine = {p: solve(N, U, p, 240, coarse[p]['m']) for p in (-1, 1)}
anti, para = fine[-1], fine[1]
dE = para['E'] - anti['E']
dE_coarse = coarse[1]['E'] - coarse[-1]['E']
assert abs(dE - dE_coarse) < 1e-4
T_main = hopping(grid(240), N)
E_non = 2 * np.linalg.eigvalsh(T_main)[:, :N].sum() / 240
assert anti['E'] < para['E'] < E_non

# ---- real-space ring from coordinates, separate spins, lowest levels filled
cells = 24
xy = []
for cell in range(cells):
    for i in range(N):
        x = cell * np.sqrt(3) + (i % 2) * np.sqrt(3) / 2
        xy += [(x, 1.5 * i), (x + np.sqrt(3) / 2, 1.5 * i + 0.5)]
xy = np.array(xy)
dx = xy[:, None, 0] - xy[None, :, 0]
dy = xy[:, None, 1] - xy[None, :, 1]
length = cells * np.sqrt(3)
wraps = np.round(dx / length)
dist = np.hypot(dx - wraps * length, dy)
sign = 1 - 2 * (np.abs(wraps) % 2)             # antiperiodic closure
ring = -t * sign * (np.abs(dist - 1) < 0.01)
coordination = (np.abs(dist - 1) < 0.01).sum(axis=1)
second = sign * (np.abs(dist - np.sqrt(3)) < 0.01)
assert np.allclose(ring @ ring / t**2 - np.diag(coordination), second)
ring_error = 0.0
for p in (-1, 1):
    s = solve(N, U, p, cells // 2)
    m_ring = np.tile(s['m'], cells)
    wu, vu = np.linalg.eigh(ring - U * np.diag(m_ring))
    wd, vd = np.linalg.eigh(ring + U * np.diag(m_ring))
    sites = len(m_ring)
    chosen = np.zeros(2 * sites)
    chosen[np.argsort(np.concatenate([wu, wd]))[:sites]] = 1
    Pu = (vu * chosen[:sites]) @ vu.T
    Pd = (vd * chosen[sites:]) @ vd.T
    nu, nd = np.diag(Pu), np.diag(Pd)
    E_ring = (np.sum(ring * (Pu + Pd))
              + U * np.sum((nu - 0.5) * (nd - 0.5))) / cells
    assert np.abs(nu - 0.5 - m_ring).max() < 1e-6
    assert np.abs(nd - 0.5 + m_ring).max() < 1e-6
    ring_error = max(ring_error, abs(E_ring - s['E']))
assert ring_error < 1e-8


# ---- sublattice construction: same kinetic energy, no smaller moments
def absolute(x):
    w, v = np.linalg.eigh(x)
    return (v * np.abs(w)[:, None, :]) @ v.transpose(0, 2, 1)


def staggered_energy(T, u, m):
    w, v = np.linalg.eigh(T - u * np.diag(m))
    P = (v * (w < 0)[:, None, :]) @ v.transpose(0, 2, 1)
    eye = np.eye(len(m))
    R = P - 0.5 * eye
    R[:, ::2, ::2] = absolute(R[:, ::2, ::2])
    R[:, 1::2, 1::2] = -absolute(R[:, 1::2, 1::2])
    assert np.abs(R @ R - 0.25 * eye).max() < 1e-8     # still a projector
    assert np.abs(np.trace(R, axis1=1, axis2=2)).max() < 1e-6   # rank N
    mu = np.einsum('kii->i', R) / len(T)
    return 2 * np.sum(T * R) / len(T) - u * mu @ mu


rng = np.random.default_rng(7)
T_small = hopping(grid(24), N)
for _ in range(20):
    field = rng.uniform(-0.5, 0.5, 2 * N)
    _, kin, inter = fill_levels(T_small, U, field)
    assert staggered_energy(T_small, U, field) <= kin + inter + 1e-9
E_trial = staggered_energy(T_main, U, para['m'])
assert anti['E'] - 1e-9 <= E_trial < para['E'] - 1e-5

# ---- unconstrained random starts never end below the antiparallel state
E_best = solve(6, U, -1, 16)['E']
excess = [solve(6, U, 0, 16, rng.uniform(-0.4, 0.4, 12), 400)['E'] - E_best
          for _ in range(4)]
assert min(excess) > -1e-8

# ---- gap of the antiparallel state and its bounds
gap, k_gap = band_gap(N, U, anti['m'])
stagger = np.tile([1, -1], N)
assert np.all(anti['m'] * stagger > 0)
low, high = 2 * U * np.abs(anti['m']).min(), 2 * U * anti['m'][0]
assert 0 < low <= gap <= high + 1e-9

# ---- parallel state: level count changes, so a band crosses zero


def para_levels(k):
    return np.linalg.eigvalsh(hopping(k, N)[0] - U * np.diag(para['m']))


assert np.abs(np.linalg.eigvalsh(hopping(0.0, N)[0])).min() >= t
assert U * np.abs(para['m']).max() < t
count0 = int((para_levels(0.0) < 0).sum())
count1 = int((para_levels(np.pi) < 0).sum())
assert (count0, count1) == (N, N + 1)
kF = brentq(lambda k: para_levels(k)[N], 0, np.pi)
moment_cell = 2 * para['m'].sum()
moment_rule = 2 * (1 - kF / np.pi)
assert abs(moment_cell - moment_rule) < 2.5 / 240      # grid resolution

# ---- other widths and other repulsions
scan = []
for chains, u in ((4, U), (12, U), (N, 2.0), (N, 3.4)):
    sa, sp = solve(chains, u, -1, 120), solve(chains, u, 1, 120)
    g = band_gap(chains, u, sa['m'], 601)[0]
    assert sp['E'] > sa['E'] and g > 0
    scan.append((chains, u, g, 1e3 * (sp['E'] - sa['E'])))


# ---- second-neighbour hopping and electronic temperature, free charge
def thermal(parity, t2, start, nk=80):
    T = hopping(grid(nk), N)
    z = np.full(2 * N, 3.0)
    z[0] = z[-1] = 2.0
    H0 = T - t2 * (T @ T / t**2 - np.diag(z))
    up, dn = 0.5 + start, 0.5 - start
    for _ in range(500):
        wu, vu = np.linalg.eigh(H0 + U * np.diag(dn - 0.5))
        wd, vd = np.linalg.eigh(H0 + U * np.diag(up - 0.5))
        levels = np.concatenate([wu, wd], axis=1)
        mu = brentq(lambda x: expit((x - levels) / kT).sum() / nk - 2 * N,
                    -5, 5)
        free = (-kT * np.logaddexp(0, (mu - levels) / kT).sum() / nk
                + mu * 2 * N - U * np.sum(up * dn - 0.25))
        nu = np.einsum('kin,kn->i', vu**2, expit((mu - wu) / kT)) / nk
        nd = np.einsum('kin,kn->i', vd**2, expit((mu - wd) / kT)) / nk
        if parity == 1:
            nu, nd = 0.5 * (nu + nu[::-1]), 0.5 * (nd + nd[::-1])
        else:
            nu = 0.5 * (nu + nd[::-1])
            nd = nu[::-1].copy()
        error = max(np.abs(nu - up).max(), np.abs(nd - dn).max())
        up, dn = up + 0.5 * (nu - up), dn + 0.5 * (nd - dn)
        if error < 1e-6:
            break
    assert error < 1e-5, error
    return free, wu[:, N].min() - wu[:, N - 1].max(), up[0] - dn[0]


warm = {(p, t2): thermal(p, t2, fine[p]['m'])
        for t2 in (0.0, 0.1 * t) for p in (-1, 1)}
assert abs(warm[-1, 0.0][0] - anti['E']) < 1e-3


# ---- spin spiral along the ribbon: stiffness and thermal correlation length
def spiral(q, nk=120):
    k, n = grid(nk), 2 * N
    H = np.zeros((nk, 2 * n, 2 * n))
    H[:, :n, :n] = hopping(k + q / 2, N)
    H[:, n:, n:] = hopping(k - q / 2, N)
    H[:, :n, n:] = H[:, n:, :n] = -U * np.diag(anti['m'])
    w = np.linalg.eigvalsh(H)
    return w[w < 0].sum() / nk + U * anti['m'] @ anti['m']


E0 = spiral(0.0)
assert abs(E0 - anti['E']) < 1e-6              # spin-rotation invariance
J1 = (spiral(0.05) - E0) / (1 - np.cos(0.05))
J2 = (spiral(0.10) - E0) / (1 - np.cos(0.10))
assert J1 > 0 and abs(J2 / J1 - 1) < 0.1
K = J1 / kT
weight = quad(lambda c: np.exp(K * (c - 1)), -1, 1)[0]
mean_cos = quad(lambda c: c * np.exp(K * (c - 1)), -1, 1)[0] / weight
xi = -period / np.log(mean_cos)

# ---- midgap tunnelling: complex k with a zero level of the up-spin matrix
H_fixed = hopping(np.pi, N)[0] - U * np.diag(anti['m'])
H_slope = (hopping(0.0, N)[0] - hopping(np.pi, N)[0]) / 2
roots = np.linalg.eigvals(-np.linalg.solve(H_slope, H_fixed))
k_complex = 2 * np.arccos(roots.astype(complex) / 2)
k_slow = k_complex[np.argmin(np.abs(k_complex.imag))]
H_check = hopping(k_slow, N)[0] - U * np.diag(anti['m'])
assert np.linalg.svd(H_check, compute_uv=False).min() < 1e-6
kappa = abs(k_slow.imag) / period
channel = 10.0
width = (1.5 * N - 1) * bond

# ---- report
print(f"hopping t = {t:.2f} eV, repulsion U = {U:.2f} eV, chains N = {N}")
print(f"bond = {bond:.3f} nm, period a = {period:.4f} nm")
print(f"ribbon width = {width:.3f} nm")
print(f"iterations on 120 k points: antiparallel {coarse[-1]['steps']}, "
      f"parallel {coarse[1]['steps']}")
print(f"edge moment, antiparallel = {2*anti['m'][0]:.4f} Bohr magnetons")
print(f"edge moment, parallel = {2*para['m'][0]:.4f} Bohr magnetons")
print("antiparallel moments, sites 1-8 (Bohr magnetons):")
print("  " + " ".join(f"{2*x:+.4f}" for x in anti['m'][:8]))
print("parallel moments, sites 1-8 (Bohr magnetons):")
print("  " + " ".join(f"{2*x:+.4f}" for x in para['m'][:8]))
print(f"E(antiparallel)-E(nonmagnetic) = {1e3*(anti['E']-E_non):.2f} meV/cell")
print(f"E(parallel)-E(nonmagnetic) = {1e3*(para['E']-E_non):.2f} meV/cell")
print(f"E(parallel)-E(antiparallel) = {1e3*dE:.2f} meV/cell")
print(f"  same, divided by kB = {dE/kB:.0f} K per cell")
print(f"  kinetic part (not converged in k) = {1e3*(para['kin']-anti['kin']):.2f} meV/cell")
print(f"  interaction part (not converged in k) = {1e3*(para['inter']-anti['inter']):.2f} meV/cell")
print(f"  same difference on 120 k points = {1e3*dE_coarse:.2f} meV/cell")
print(f"E(staggered trial)-E(antiparallel) = "
      f"{1e3*(E_trial-anti['E']):.2f} meV/cell")
print(f"largest ring/k-space energy mismatch = {ring_error:.1e} eV/cell")
print(f"lowest random-start excess, N = 6: {1e3*min(excess):.4f} meV/cell")
print(f"highest random-start excess, N = 6: {1e3*max(excess):.4f} meV/cell")
print(f"antiparallel gap = {gap:.4f} eV at k = {k_gap/np.pi:.4f} pi/a")
print(f"gap bounds = {low:.4f} eV and {high:.4f} eV")
print(f"parallel: negative up levels {count0} at k=0, {count1} at k=pi/a")
print(f"parallel: band crossing at k = {kF/np.pi:.4f} pi/a")
print(f"parallel: moment per cell = {moment_cell:.4f} Bohr magnetons")
print(f"  moment from crossing = {moment_rule:.4f} Bohr magnetons")
for chains, u, g, d in scan:
    print(f"N = {chains}, U = {u:.1f} eV: gap {g:.4f} eV, "
          f"difference {d:.2f} meV/cell")
for t2 in (0.0, 0.1 * t):
    fa, ga, ma = warm[-1, t2]
    fp, _, mp = warm[1, t2]
    print(f"300 K, second-neighbour hopping {t2:.2f} eV:")
    print(f"  free-energy difference = {1e3*(fp-fa):.2f} meV/cell")
    print(f"  antiparallel band gap = {ga:.4f} eV (negative: overlap)")
    print(f"  edge moments: anti {ma:.4f}, parallel {mp:.4f} Bohr magnetons")
print(f"thermal energy at 300 K = {1e3*kT:.2f} meV")
print(f"spin-spiral stiffness = {1e3*J1:.1f} meV per cell")
print(f"spin correlation length at 300 K (overestimate: small-angle stiffness used at all angles) = {xi:.2f} nm")
print(f"midgap decay constant = {kappa:.4f} 1/nm")
print(f"tunnelling factor over {channel:.0f} nm = "
      f"{np.exp(-2*kappa*channel):.2e}")
print(f"transverse field, gap/(e width) = {10*gap/width:.2f} MV/cm")
print("done: every assertion held")
```

Running it gives:

```
hopping t = 2.70 eV, repulsion U = 2.70 eV, chains N = 8
bond = 0.142 nm, period a = 0.2460 nm
ribbon width = 1.562 nm
iterations on 120 k points: antiparallel 18, parallel 15
edge moment, antiparallel = 0.2659 Bohr magnetons
edge moment, parallel = 0.2580 Bohr magnetons
antiparallel moments, sites 1-8 (Bohr magnetons):
  +0.2659 -0.0406 +0.0542 -0.0192 +0.0224 -0.0118 +0.0129 -0.0103
parallel moments, sites 1-8 (Bohr magnetons):
  +0.2580 -0.0387 +0.0463 -0.0163 +0.0143 -0.0071 +0.0037 -0.0018
E(antiparallel)-E(nonmagnetic) = -68.42 meV/cell
E(parallel)-E(nonmagnetic) = -61.53 meV/cell
E(parallel)-E(antiparallel) = 6.89 meV/cell
  same, divided by kB = 80 K per cell
  kinetic part (not converged in k) = -0.98 meV/cell
  interaction part (not converged in k) = 7.87 meV/cell
  same difference on 120 k points = 6.87 meV/cell
E(staggered trial)-E(antiparallel) = 6.31 meV/cell
largest ring/k-space energy mismatch = 1.4e-14 eV/cell
lowest random-start excess, N = 6: -0.0000 meV/cell
highest random-start excess, N = 6: 9.7036 meV/cell
antiparallel gap = 0.4411 eV at k = 0.7633 pi/a
gap bounds = 0.0277 eV and 0.7179 eV
parallel: negative up levels 8 at k=0, 9 at k=pi/a
parallel: band crossing at k = 0.7430 pi/a
parallel: moment per cell = 0.5167 Bohr magnetons
  moment from crossing = 0.5139 Bohr magnetons
N = 4, U = 2.7 eV: gap 0.5685 eV, difference 14.46 meV/cell
N = 12, U = 2.7 eV: gap 0.3402 eV, difference 3.71 meV/cell
N = 8, U = 2.0 eV: gap 0.3191 eV, difference 4.82 meV/cell
N = 8, U = 3.4 eV: gap 0.5718 eV, difference 9.30 meV/cell
300 K, second-neighbour hopping 0.00 eV:
  free-energy difference = 6.38 meV/cell
  antiparallel band gap = 0.4427 eV (negative: overlap)
  edge moments: anti 0.2659, parallel 0.2567 Bohr magnetons
300 K, second-neighbour hopping 0.27 eV:
  free-energy difference = 6.39 meV/cell
  antiparallel band gap = 0.4293 eV (negative: overlap)
  edge moments: anti 0.2658, parallel 0.2565 Bohr magnetons
thermal energy at 300 K = 25.85 meV
spin-spiral stiffness = 250.8 meV per cell
spin correlation length at 300 K (overestimate: small-angle stiffness used at all angles) = 2.26 nm
midgap decay constant = 0.7154 1/nm
tunnelling factor over 10 nm = 6.11e-07
transverse field, gap/(e width) = 2.82 MV/cm
done: every assertion held
```
